# How an InAs–InP alloy answers when one thing is changed

Dear Ingrid,

Your question is how the lattice thermal conductivity of InAs$_{1-x}$P$_x$ near 300 K responds when the strain, the composition, the temperature or the rate of normal phonon processes is changed. One formula covers all four. I derive it first, then guess each sign and size from its limits, and then compute.

## The model and its premises

The alloy is replaced by an ordered virtual crystal with mean masses, plus disorder that scatters phonons. The virtual crystal is isotropic. It has three acoustic branches, $\omega=vq$, filled up to a cutoff $\omega_D=v(6\pi^2/V)^{1/3}$, where $V$ is the volume of a primitive cell. Optical branches carry no heat in this model. Each mode has the classical heat capacity $k_B$. The scattering rates are

$$\frac1{\tau_U}=B_U\omega^2,\qquad \frac1{\tau_N}=B_N\omega^2,\qquad \frac1{\tau_D}=A\omega^4$$

for umklapp processes, normal processes and disorder. Umklapp and disorder destroy quasi-momentum; normal processes conserve it. I write $\alpha=B_N/B_U$ and $1/\tau_C=1/\tau_U+1/\tau_N+1/\tau_D$.

For uncorrelated mass disorder the golden rule gives $1/\tau_D=(\pi/6)V\Gamma\omega^2g(\omega)$. With the density of modes per volume $g=3\omega^2/(2\pi^2v^3)$ this becomes

$$A=\frac{V\Gamma}{4\pi v^3},\qquad \Gamma=x(1-x)\left[\left(\frac{M_{As}-M_P}{\bar M}\right)^2+\varepsilon\eta^2\right].$$

Here $\bar M=M_{In}+(1-x)M_{As}+xM_P$ is the mean mass of a primitive cell. The second term is the model's strain term: $\eta$ is the relative size difference of the two local environments and $\varepsilon$ its weight.

## From Callaway's equation to the Abeles formula

Normal processes relax the occupation $n$ towards a drifting distribution $n_0(\hbar\omega-\hbar\mathbf q\cdot\boldsymbol\lambda)$, and the other processes relax it towards $n_0$. I write the drift velocity as $\boldsymbol\lambda=-\beta v^2\nabla T/T$, which defines a time $\beta$. To first order in the gradient, the Boltzmann equation then gives every mode an effective lifetime

$$\tau=\tau_C\left(1+\frac{\beta}{\tau_N}\right).$$

Normal processes must conserve total quasi-momentum. This condition fixes $\beta$:

$$\beta=\frac{\int_0^{\omega_D}\omega^2\,(\tau_C/\tau_N)\,d\omega}{\int_0^{\omega_D}\omega^2\,(1/\tau_N)(1-\tau_C/\tau_N)\,d\omega},\qquad \kappa=\frac{k_B}{2\pi^2v}\int_0^{\omega_D}\omega^2\tau\,d\omega .$$

Now set $z=\omega/\omega_D$ and

$$U^2=\frac{A\omega_D^2}{B_U(1+\alpha)},\qquad f=\frac{\arctan U}{U}.$$

Then $\omega^2\tau_C=1/[B_U(1+\alpha)(1+U^2z^2)]$, and three integrals are needed:

$$\int_0^1\!\frac{dz}{1+U^2z^2}=f,\quad \int_0^1\!\frac{z^2dz}{1+U^2z^2}=\frac{1-f}{U^2},\quad \int_0^1\!\frac{z^4dz}{1+U^2z^2}=\frac1{3U^2}-\frac{1-f}{U^4}.$$

Inserting them gives

$$\kappa=\frac{k_B\omega_D}{2\pi^2vB_U(1+\alpha)}\left[f+\frac{(1-f)^2}{\dfrac{(1+\alpha)U^4}{5\alpha}-\dfrac{U^2}{3}+1-f}\right].$$

Without disorder, $U\to0$, the drift time is $\beta=5/(3B_U\omega_D^2)$ and the bracket becomes $1+5\alpha/9$. This defines the conductivity $\kappa_p$ of the ordered virtual crystal. Dividing by it yields the Abeles formula with normal processes:

$$\boxed{\frac{\kappa}{\kappa_p}=\frac{1}{1+5\alpha/9}\left[f+\frac{(1-f)^2}{\dfrac{(1+\alpha)U^4}{5\alpha}-\dfrac{U^2}{3}+1-f}\right]}$$

For $\alpha\to0$ it reduces to $\kappa/\kappa_p=f$. Eliminating $B_U$ in favour of $\kappa_p$ gives

$$U^2=\frac{P}{1+5\alpha/9},\qquad P=\frac{\pi V\omega_D\kappa_p}{2v^2k_B}\,\Gamma .$$

The number $P$ measures disorder without reference to $\alpha$.

## The reference sample

The masses are those of In, As and P: 114.818, 74.922 and 30.974 amu. All other parameters are assumed, so the conductivities below belong to the model:

- $\kappa_p=$ 40 W/(m K) at 300 K, assumed the same at every composition;
- $v=$ 3000 m/s and a cubic lattice constant of 6 Å, both assumed, with $V$ a quarter of the cube;
- $\alpha=$ 2, $\varepsilon=$ 40 and $\eta=$ 3 percent, all assumed.

The cutoff is then $\omega_D=$ 3.09 × 10¹³ s⁻¹. A Bose–Einstein mode at this cutoff has a heat capacity of 0.950 $k_B$ at 300 K, which the model replaces by $k_B$.

At $x=$ 0.3 the mass term contributes 0.0130 to $\Gamma$ and the strain term 0.00756. This gives $P=$ 17.4, $U=$ 2.87 and

$$\kappa_{\rm ref}=\text{the reference conductivity}$$

of 8.50 W/(m K), or 0.212 of $\kappa_p$.

## Guessing before computing

Disorder and the combined phonon–phonon rate are equal at the crossover frequency $\omega_D/U$. Above it, disorder limits the lifetime; below it, phonon–phonon scattering does. For $U\gg1$ the drift term in the bracket falls as $U^{-4}$, while $f\to\pi/(2U)$. Hence

$$\frac{\kappa}{\kappa_p}\to\frac{\pi}{2U(1+5\alpha/9)}=\frac{\pi}{2\sqrt{P\,(1+5\alpha/9)}} .$$

The picture is a product: the width of the band below the crossover, times the value of $\omega^2\tau_C$ inside it. Each change can be read from these two factors.

**1. Remove the strain term.** The value of $\omega^2\tau_C$ at low frequency stays put, and the crossover moves up as $\Gamma^{-1/2}$. The conductivity should rise, by a factor of about 1.26.

**2. Exchange the shares of As and P, from $x=$ 0.3 to $x=$ 0.7.** The product $x(1-x)$ is unchanged, so one might expect no effect. But the mean cell is now lighter, and the same mass difference weighs more. The conductivity should fall, by a factor of about 0.933.

**3. Heat from 300 K to 600 K.** I take $B_U$ and $B_N$ proportional to $T$, with $A$ and $\alpha$ fixed. Then $\kappa_p$ halves. In the alloy, $\omega^2\tau_C$ at low frequency also halves, but the crossover moves up as $T^{1/2}$. The conductivity should fall as $T^{-1/2}$, by a factor of about 0.707.

**4. Double $\alpha$ at fixed $\kappa_p$.** This is the change to consider when $\kappa_p$ has been measured and the strength of normal processes is in doubt. Since $\kappa_p$ is held, the combined coefficient $B_U(1+\alpha)$ must grow as $1+5\alpha/9$. The low-frequency phonons then live for a shorter time, and a wider crossover makes up for part of it. The conductivity should fall, by a factor of about 0.809.

**5. Double $\alpha$ at fixed $B_U$.** Here normal processes are added to a crystal whose umklapp rate stays the same. The combined coefficient grows as $1+\alpha$, and the guess is a factor of 0.775.

**6. Leave normal processes out, at fixed $\kappa_p$.** This is change 4 in reverse, carried to $\alpha=0$. The conductivity should rise, by a factor of about 1.45.

## Computing

The reference sample has a finite $U$, so the square-root laws need a correction. For small changes at fixed $\alpha$ the right exponent is

$$n=-\frac{d\ln(\kappa/\kappa_p)}{d\ln U^2}.$$

Because $U^2\propto\kappa_p\Gamma$, it follows that $\kappa\propto\Gamma^{-n}$ and, with $\kappa_p\propto1/T$, that $\kappa\propto T^{-(1-n)}$. At the reference point $n=$ 0.420, which is below the limiting value 1/2. Changes of $\Gamma$ should therefore act more weakly than guessed, and heating more strongly.

The table compares the ratio $\kappa_{\rm new}/\kappa_{\rm ref}$ from the limit, from the local exponent and from the full formula. The last column is the new conductivity in W/(m K).

| Change | Limit $U\gg1$ | Local exponent | Full formula | $\kappa_{\rm new}$ |
|---|---|---|---|---|
| 1. no strain term | 1.26 | 1.21 | 1.21 | 10.3 |
| 2. $x$ to 0.7 | 0.933 | 0.944 | 0.944 | 8.02 |
| 3. $T$ to 600 K | 0.707 | 0.669 | 0.666 | 5.66 |
| 4. $2\alpha$, fixed $\kappa_p$ | 0.809 | – | 0.793 | 6.74 |
| 5. $2\alpha$, fixed $B_U$ | 0.775 | – | 0.754 | 6.41 |
| 6. $\alpha=0$, fixed $\kappa_p$ | 1.45 | – | 1.51 | 12.8 |

All six signs come out as guessed. For changes 1 to 3 the local exponent agrees with the full formula to better than one percent. For changes 4 to 6 the full response is somewhat larger than the limiting law gives.

Two rows deserve a closer look.

Change 2 means that the curve $\Gamma(x)$ is not symmetric. With $M_0$ and $M_1$ the cell masses of InAs and InP, the derivative of the mass term has the sign of $M_0-(M_0+M_1)x$. The mass term therefore peaks at $x=M_0/(M_0+M_1)$, which is 0.565. The strain term, with constant $\eta$, peaks at 1/2. Between these two compositions lies the maximum of their sum.

Change 5 shows what the ordered crystal can hide. With $B_U$ fixed, $\kappa_p$ varies as $(1+5\alpha/9)/(1+\alpha)$. Doubling $\alpha$ multiplies it by 0.916, while the alloy's conductivity is multiplied by 0.754. The same normal processes thus cost the alloy more than the ordered crystal.

## The first traces of phosphorus

The square-root picture fails at small $x$, where $U$ is small, and this case needs its own reasoning. Take the ordered crystal and add a little P, at fixed $\kappa_p$. Expanding the formula to first order in $P$ gives

$$\frac{\kappa}{\kappa_p}=1-s(\alpha)P,\qquad s(\alpha)=\frac{\dfrac13+\dfrac{2\alpha}3+\dfrac{25\alpha^2}{63}}{\left(1+\dfrac{5\alpha}9\right)^2}.$$

The ends of this function can be understood without the expansion. For $\alpha=0$ each mode loses its own share of lifetime, and averaging $z^2$ over the band gives $s=1/3$. For $\alpha\to\infty$ all modes drift together, and what counts is the total loss of quasi-momentum. The disorder then adds the fraction

$$\frac{A\omega_D^2}{B_U}\,\frac{\int_0^1z^6dz}{\int_0^1z^4dz}=\frac57\,\frac{A\omega_D^2}{B_U}$$

to the umklapp loss. In the same limit $P=(5/9)A\omega_D^2/B_U$, so $s=9/7$. High-frequency phonons, which disorder hits hardest, now brake all the others.

Between these ends $s$ rises steadily, because its derivative is a positive factor times $7+10\alpha$. So the prediction is clear: traces of P lower the conductivity, and normal processes strengthen the effect, at most by a factor of 27/7 in first order.

Now the numbers, for $x=$ 0.001. First order predicts a loss of 5.53 percent for $\alpha=$ 2 and of 2.52 percent for $\alpha=0$. The full formula gives 5.13 and 2.41 percent.

## What this does to a fit

Suppose you measured the reference conductivity, knew $\kappa_p$, and fitted the strain weight $\varepsilon$ with normal processes left out. By change 6, your formula would predict too high a conductivity at the true $\varepsilon$. The fit would make up for that with extra strain, so $\varepsilon$ must come out too large.

How much too large? Solving $\arctan U/U=\kappa_{\rm ref}/\kappa_p$ gives $U=$ 6.70. At $\alpha=0$ this requires $\Gamma=$ 0.0531 in place of 0.0206. The mass term is fixed by the atomic masses, so the strain term has to supply the whole difference. The fit returns $\varepsilon=$ 212, although the sample was built with 40.

Would heating expose the error? From 300 K to 600 K the true model gives a ratio of 0.666, and the wrong fit gives 0.677. To tell them apart, you would have to resolve a difference of 1.7 percent in that ratio. In this model, then, a good fit at one composition and two temperatures is weak evidence for the fitted strain weight. An independent value of $\alpha$ removes the ambiguity, since $\kappa_{\rm ref}$ and $\kappa_p$ then determine $\Gamma$.

With best wishes,

Tomas